# Temperature-to-the-fourth conductance correction of a helical edge with one scalar impurity: a program that tests the result

```python
"""
Result under test: a helical edge whose spin axis turns with momentum, with a
weak interaction and one scalar impurity, has no elastic backscattering but has
  dG/(e^2/h) = -(4 pi^2/15) |F|^2 T^4 / vF^4 ,
  F = V(2kF) U(2kF) theta'(kF) Lambda / vF ,
  Lambda = cos(a)^2/(e(3kF)-mu) - sin(a)^2/(mu-e(-3kF)) - 1/(mu-e(-kF)),
  a = theta(3kF)-theta(kF).
Symbols: e(k)=v k+c k^2 energy of right movers R, e(-k) of left movers L;
theta(k)=(k/k0)^2 spinor rotation; U(q), V(q) Fourier transforms of interaction
and impurity; mu Fermi energy from the crossing point; T temperature as energy;
(eps1-eps2) F is the antisymmetrized amplitude of RR -> RL for unit waves.
Energies are in eV, lengths in nm, and hbar = 1 (v stands for hbar v).
"""
from collections import namedtuple
import numpy as np
from scipy import constants as const
from scipy.special import expit

Edge = namedtuple("Edge", "v c k0 U0 ell V0 w mu")


def energy(k, s):
    return s.v * k + s.c * k**2


def momentum(en, s):
    return 2 * en / (s.v + np.sqrt(s.v**2 + 4 * s.c * en))


def interaction(q, s):
    return s.U0 / (1 + (q * s.ell)**2)


def impurity(q, s):
    return s.V0 * np.exp(-(q * s.w)**2 / 2)


def born_slope(s):
    """Closed formula for F, with Lambda and the Fermi velocity."""
    kf = momentum(s.mu, s)
    vf = s.v + 2 * s.c * kf
    a = 8 * kf**2 / s.k0**2
    lam = (np.cos(a)**2 / (energy(3 * kf, s) - s.mu)
           - np.sin(a)**2 / (s.mu - energy(-3 * kf, s))
           - 1 / (s.mu - energy(-kf, s)))
    slope = (impurity(2 * kf, s) * interaction(2 * kf, s)
             * 2 * kf / s.k0**2 * lam / vf)
    return slope, lam, vf


class Ring:
    """Exact one-body states on a ring, in a plane-wave basis."""

    def __init__(self, s, scale=1.0, magnetic=0.0, nf=30):
        self.s, self.nf, self.N = s, nf, 7 * nf
        n = np.arange(-self.N, self.N + 1)
        self.dk = momentum(s.mu, s) / nf
        self.length = 2 * np.pi / self.dk
        k = n * self.dk
        co, si = np.cos((k / s.k0)**2), np.sin((k / s.k0)**2)
        er, el = energy(k, s), energy(-k, s)
        pot = impurity(k[:, None] - k[None, :], s) / self.length
        off = np.diag((er - el) * si * co) + magnetic * pot
        h = np.block([[np.diag(er * co**2 + el * si**2) + scale * pot, off],
                      [off, np.diag(er * si**2 + el * co**2) + scale * pot]])
        self.val, self.vec = np.linalg.eigh(h)
        self.sign = (-1.0)**np.abs(n)
        self.uq = interaction(np.arange(-2 * self.N, 2 * self.N + 1)
                              * self.dk, s)

    def splitting(self, n):
        i = 2 * (n + self.N)
        return self.val[i + 1] - self.val[i]

    def state(self, n, mover):
        """Member of a degenerate pair that is purely R or L far away."""
        i, m = 2 * (n + self.N), 2 * self.N + 1
        pair = self.vec[:, i:i + 2]
        en = self.val[i:i + 2].mean()
        th = (momentum(en, self.s) / self.s.k0)**2
        up, down = self.sign @ pair[:m], self.sign @ pair[m:]
        if mover == "R":
            unwanted = -np.sin(th) * up + np.cos(th) * down
        else:
            unwanted = np.cos(th) * up + np.sin(th) * down
        vec = unwanted[1] * pair[:, 0] - unwanted[0] * pair[:, 1]
        return en, vec / np.linalg.norm(vec)

    def density(self, a, b):
        m = 2 * self.N + 1
        return (np.correlate(b[:m], a[:m], "full")
                + np.correlate(b[m:], a[m:], "full"))

    def amplitude(self, out1, out2, in1, in2):
        d = self.density
        direct = np.sum(self.uq * d(out1, in1) * d(out2, in2)[::-1])
        swap = np.sum(self.uq * d(out2, in1) * d(out1, in2)[::-1])
        return self.length * (direct - swap)

    def one_flip(self, d=1):
        """|amplitude| of RR -> RL and the energy difference of the RR pair."""
        e1, r1 = self.state(self.nf + d, "R")
        e2, r2 = self.state(self.nf - d, "R")
        amp = self.amplitude(self.state(self.nf, "R")[1],
                             self.state(self.nf, "L")[1], r1, r2)
        return abs(amp), e1 - e2

    def one_flip_reversed(self, d=1):
        """|amplitude| of RL -> LL, the time-reversed partner."""
        return abs(self.amplitude(self.state(self.nf + d, "L")[1],
                                  self.state(self.nf - d, "L")[1],
                                  self.state(self.nf, "R")[1],
                                  self.state(self.nf, "L")[1]))

    def two_flip(self, d):
        """|amplitude| of RR -> LL and both energy differences."""
        e1, r1 = self.state(self.nf + d, "R")
        e2, r2 = self.state(self.nf - d, "R")
        e3, l3 = self.state(self.nf + 3, "L")
        e4, l4 = self.state(self.nf - 3, "L")
        return abs(self.amplitude(l3, l4, r1, r2)), e1 - e2, e3 - e4


def ring_slope(s, scale=0.02):
    """|F| per unit impurity strength; both signs cancel the next order."""
    total = 0.0
    for sg in (1, -1):
        amp, de = Ring(s, sg * scale).one_flip()
        total += amp / de / scale / 2
    return total


def shell_grid(step, box=24.0):
    """Energies (in units of T) with x1+x2=x3+x4, thermal weight, cell."""
    x = np.arange(-box, box + step / 2, step)
    x1, x2, x3 = np.meshgrid(x, x, x + 0.13 * step, indexing="ij")
    x4 = x1 + x2 - x3
    w = expit(-x1) * expit(-x2) * expit(x3) * expit(x4)
    keep = w > 1e-15
    return x1[keep], x2[keep], x3[keep], x4[keep], w[keep] * step**3


def spinor(k, mover, s):
    th = (k / s.k0)**2
    if mover == "R":
        return np.array([np.cos(th), np.sin(th)])
    return np.array([-np.sin(th), np.cos(th)])


def dot(a, b):
    return a[0] * b[0] + a[1] * b[1]


def propagate(k, en, chi, s):
    """Free Green function at momentum k and energy en acting on chi."""
    r, l = spinor(k, "R", s), spinor(k, "L", s)
    return (r * dot(r, chi) / (en - energy(k, s))
            + l * dot(l, chi) / (en - energy(-k, s)))


def four_leg_amplitude(k1, k2, p, q, s):
    """First order in V and U, with no expansion in energy or rotation."""
    Q = k1 + k2 - p - q
    i1, i2 = spinor(k1, "R", s), spinor(k2, "R", s)
    o1, o2 = spinor(p, "R", s), spinor(q, "L", s)

    def vertex(a, ka, b, kb, c, kc, d, kd):
        return (interaction(ka - kc, s) * dot(a, c) * dot(b, d)
                - interaction(kb - kc, s) * dot(b, c) * dot(a, d))

    total = vertex(o1, p, o2, q, propagate(k1 - Q, energy(k1, s), i1, s),
                   k1 - Q, i2, k2)
    total += vertex(o1, p, o2, q, i1, k1,
                    propagate(k2 - Q, energy(k2, s), i2, s), k2 - Q)
    total += vertex(propagate(p + Q, energy(p, s), o1, s), p + Q,
                    o2, q, i1, k1, i2, k2)
    total += vertex(o1, p, propagate(q + Q, energy(-q, s), o2, s), q + Q,
                    i1, k1, i2, k2)
    return impurity(Q, s) * total


def full_correction(temp, s, grid):
    """-dG/(e^2/h) from the golden rule with the complete amplitude."""
    x1, x2, x3, x4, w = grid
    k1, k2, p, k4 = (momentum(s.mu + temp * x, s) for x in (x1, x2, x3, x4))
    amp = four_leg_amplitude(k1, k2, p, -k4, s)
    speeds = 1.0
    for k in (k1, k2, p, k4):
        speeds = speeds * (s.v + 2 * s.c * k)
    return temp**2 / (4 * np.pi**2) * np.sum(w * amp**2 / speeds)


edge = Edge(v=0.36, c=2.0, k0=0.05, U0=0.1, ell=20.0, V0=0.1, w=40.0,
            mu=0.004)
half_gap = 0.015
kB = const.k / const.e
kf = momentum(edge.mu, edge)
F, lam, vf = born_slope(edge)

# Elastic backscattering: absent for a scalar, present for a magnetic impurity
full_ring = Ring(edge)
scalar_split = max(abs(full_ring.splitting(n)) for n in range(20, 41))
mag_ring = Ring(edge, scale=0.0, magnetic=0.02)
mag_split = mag_ring.splitting(mag_ring.nf)
mag_expected = (2 * 0.02 * impurity(2 * kf, edge) / mag_ring.length
                * np.cos(2 * (kf / edge.k0)**2))
assert scalar_split < 1e-12
assert abs(mag_split / mag_expected - 1) < 0.02

# Slope F from exact ring states against the closed formula.
# Tolerance: finite level spacing, relative order (1/30)^2 over a small Lambda.
F_ring = ring_slope(edge)
assert abs(F_ring / abs(F) - 1) < 0.03
other = edge._replace(c=1.0, ell=60.0)
assert abs(ring_slope(other) / abs(born_slope(other)[0]) - 1) < 0.03
linear = edge._replace(c=0.0)
F_lin, lam_lin, v_lin = born_slope(linear)
F_lin_ring = ring_slope(linear)
assert abs(F_lin_ring / abs(F_lin) - 1) < 0.03

# Linear band and small rotation: separate terms are large, their sum is not
small = edge._replace(c=0.0, k0=0.2)
k_s = momentum(small.mu, small)
single_term = (impurity(2 * k_s, small) * interaction(2 * k_s, small)
               * 2 * k_s / small.k0**2 / small.v / (2 * small.mu))
cancel = ring_slope(small) / single_term
assert cancel < 0.02

# Linear in the energy difference; time-reversed channel; no rotation, no flip
amp1, de1 = full_ring.one_flip(1)
amp2, de2 = full_ring.one_flip(2)
assert abs((amp2 / amp1) / (de2 / de1) - 1) < 0.03
assert abs(full_ring.one_flip_reversed(1) / amp1 - 1) < 1e-3
assert Ring(edge._replace(k0=1e9)).one_flip()[0] < 1e-5 * amp1
beyond_born = amp1 / de1 / abs(F)

# Phase-space number and the net current at a small bias
grid = shell_grid(0.8)
x1, x2, x3, x4, w = grid
J = 16 * np.pi**4 / 15
J_grid = np.sum(w * (x1 - x2)**2)
assert abs(J_grid / J - 1) < 1e-5
u, cell = 0.02, 0.8**3
xa = np.arange(-24.0, 24.4, 0.8)
y1, y2, y3 = np.meshgrid(xa, xa, xa, indexing="ij")
y4 = y1 + y2 - y3


def fr(x):
    return expit(-(x - u / 2))


def fl(x):
    return expit(-(x + u / 2))


def er(x):
    return expit(x - u / 2)


def el(x):
    return expit(x + u / 2)


net = (fr(y1) * fr(y2) * er(y3) * el(y4) - er(y1) * er(y2) * fr(y3) * fl(y4)
       + fr(y3) * fl(y4) * el(y1) * el(y2) - er(y3) * el(y4) * fl(y1) * fl(y2))
bias_ratio = np.sum(net * (y1 - y2)**2) * cell / u / (2 * J)
assert abs(bias_ratio - 1) < 1e-3


def law(temp):
    return 4 * np.pi**2 / 15 * F**2 * temp**4 / vf**4


# Temperature law from the complete amplitude
low = [full_correction(kB * t, edge, grid) for t in (0.1, 0.2)]
low_exponent = np.log2(low[1] / low[0])
assert abs(low_exponent - 4) < 0.02
assert abs(low[0] / law(0.1 * kB) - 1) < 0.01

T0 = 1.0 * kB
dG_law = law(T0)
dG_full = full_correction(T0, edge, grid)
grid_shift = full_correction(T0, edge, shell_grid(0.6)) / dG_full - 1
assert abs(grid_shift) < 1e-3

# Two-electron backscattering RR -> LL
b1, d1, o1 = full_ring.two_flip(1)
b2, d2, o2 = full_ring.two_flip(2)
assert abs((b2 / b1) / (d2 / d1) - 1) < 0.05
F2 = b1 / d1 / o1
J2 = np.sum(w * (x1 - x2)**2 * (x3 - x4)**2)
dG_two = J2 * F2**2 * T0**6 / (4 * np.pi**2 * vf**4)

g = edge.U0 / (2 * np.pi * vf)
K = np.sqrt((1 - g) / (1 + g))
G0 = const.e**2 / const.h

print(f"velocity parameter hbar v = {edge.v:.2f} eV nm")
print(f"band curvature c = {edge.c:.1f} eV nm^2")
print(f"spin rotation scale k0 = {edge.k0:.3f} 1/nm")
print(f"interaction U(0) = {edge.U0:.2f} eV nm, range = {edge.ell:.0f} nm")
print(f"impurity V(0) = {edge.V0:.2f} eV nm, width w = {edge.w:.0f} nm")
print(f"Fermi energy from crossing = {edge.mu:.4f} eV")
print(f"assumed bulk half-gap = {half_gap:.4f} eV")
print(f"Fermi momentum kF = {kf:.5f} 1/nm")
print(f"Fermi velocity hbar vF = {vf:.4f} eV nm")
print(f"rotation theta(kF) = {(kf/edge.k0)**2:.4f} rad")
print(f"rotation difference a = {8*(kf/edge.k0)**2:.4f} rad")
print(f"theta'(kF) = {2*kf/edge.k0**2:.3f} nm")
print(f"V(2kF) = {impurity(2*kf, edge):.5f} eV nm")
print(f"U(2kF) = {interaction(2*kf, edge):.5f} eV nm")
print(f"virtual energy e(3kF) = {energy(3*kf, edge):.5f} eV")
print(f"virtual energy e(-kF) = {energy(-kf, edge):.5f} eV")
print(f"virtual energy e(-3kF) = {energy(-3*kf, edge):.5f} eV")
print(f"Lambda = {lam:.3f} 1/eV")
print(f"|F| formula = {abs(F):.4f} nm^2 = {100*abs(F):.2f} angstrom^2")
print(f"|F| from ring, weak impurity = {F_ring:.4f} nm^2")
print(f"|F| linear band, formula = {abs(F_lin):.4f} nm^2")
print(f"|F| linear band, ring = {F_lin_ring:.4f} nm^2")
print(f"linear band, k0=0.2 1/nm: |F|/single term = {cancel:.5f}")
print(f"scalar impurity: largest pair splitting = {scalar_split:.1e} eV")
print(f"magnetic impurity: pair splitting = {mag_split:.3e} eV")
print(f"amplitude ratio, doubled energy difference = {amp2/amp1:.4f}")
print(f"J grid = {J_grid:.5f}, 16 pi^4/15 = {J:.5f}")
print(f"biased net rate / (2 J u) = {bias_ratio:.6f}")
print(f"exponent between 0.1 and 0.2 K = {low_exponent:.4f}")
# The 2 K row is not converged: grid points near the pole at Q = 0 dominate it.
for t in (0.25, 0.5, 1.0, 2.0):
    val = full_correction(kB * t, edge, grid)
    up = full_correction(kB * t * 1.02, edge, grid)
    print(f"T={t:.2f} K: -dG={val:.3e} e^2/h, full/law={val/law(kB*t):.4f}, "
          f"exponent={np.log(up/val)/np.log(1.02):.3f}")
print(f"T^4 law at 1 K: -dG = {dG_law:.3e} e^2/h = {dG_law*G0:.3e} S")
print(f"relative grid shift at 1 K = {grid_shift:.1e}")
print(f"kB T/mu at 1 K = {T0/edge.mu:.4f}")
print(f"impurity phase V(0)/(hbar vF) = {edge.V0/vf:.3f} rad")
print(f"|F| all orders in V / first order = {beyond_born:.4f}")
print(f"two-electron T^6 term at 1 K = {dG_two:.2e} e^2/h")
print(f"Luttinger parameter estimate K = {K:.4f}")
print(f"exponent 2K+2 estimate = {2*K+2:.4f}")
print(f"factor (mu/kB T)^(2-2K) at 1 K = {(edge.mu/T0)**(2-2*K):.3f}")
print(f"log10 clean-edge factor exp(-mu/kB T) = "
      f"{-edge.mu/T0/np.log(10):.1f}")
print(f"log10 bulk-carrier factor at 1 K = "
      f"{-(half_gap-edge.mu)/T0/np.log(10):.1f}")
print("PASS")
```

It prints the lines below. The row for 2 K is not a physical result: a few grid points near the pole of the amplitude at zero momentum transfer Q dominate the sum, so its correction, ratio and exponent depend on the grid. Without the points near the pole, the ratio to the law is steady at about 1.75. No assertion covers this row, so `PASS` does not vouch for it.

```
velocity parameter hbar v = 0.36 eV nm
band curvature c = 2.0 eV nm^2
spin rotation scale k0 = 0.050 1/nm
interaction U(0) = 0.10 eV nm, range = 20 nm
impurity V(0) = 0.10 eV nm, width w = 40 nm
Fermi energy from crossing = 0.0040 eV
assumed bulk half-gap = 0.0150 eV
Fermi momentum kF = 0.01050 1/nm
Fermi velocity hbar vF = 0.4020 eV nm
rotation theta(kF) = 0.0441 rad
rotation difference a = 0.3527 rad
theta'(kF) = 8.399 nm
V(2kF) = 0.07028 eV nm
U(2kF) = 0.08501 eV nm
virtual energy e(3kF) = 0.01332 eV
virtual energy e(-kF) = -0.00356 eV
virtual energy e(-3kF) = -0.00935 eV
Lambda = -46.762 1/eV
|F| formula = 5.8368 nm^2 = 583.68 angstrom^2
|F| from ring, weak impurity = 5.8356 nm^2
|F| linear band, formula = 3.8575 nm^2
|F| linear band, ring = 3.8571 nm^2
linear band, k0=0.2 1/nm: |F|/single term = 0.00092
scalar impurity: largest pair splitting = 8.7e-18 eV
magnetic impurity: pair splitting = 1.572e-07 eV
amplitude ratio, doubled energy difference = 1.9984
J grid = 103.90299, 16 pi^4/15 = 103.90303
biased net rate / (2 J u) = 1.000012
exponent between 0.1 and 0.2 K = 4.0070
T=0.25 K: -dG=7.471e-16 e^2/h, full/law=1.0101, exponent=4.020
T=0.50 K: -dG=1.231e-14 e^2/h, full/law=1.0407, exponent=4.080
T=1.00 K: -dG=2.209e-13 e^2/h, full/law=1.1670, exponent=4.302
T=2.00 K: -dG=9.734e-12 e^2/h, full/law=3.2132, exponent=-17.413
T^4 law at 1 K: -dG = 1.893e-13 e^2/h = 7.335e-18 S
relative grid shift at 1 K = -8.3e-08
kB T/mu at 1 K = 0.0215
impurity phase V(0)/(hbar vF) = 0.249 rad
|F| all orders in V / first order = 0.8659
two-electron T^6 term at 1 K = 6.06e-17 e^2/h
Luttinger parameter estimate K = 0.9612
exponent 2K+2 estimate = 3.9223
factor (mu/kB T)^(2-2K) at 1 K = 1.347
log10 clean-edge factor exp(-mu/kB T) = -20.2
log10 bulk-carrier factor at 1 K = -55.4
PASS
```
